# An Upper Limit on the Electronic Dielectric Constant of an Insulator

**Q.** A wide optical gap is said to go with a small dielectric constant. Materials differ in bonding, structure and electron interactions. Why should the gap and the density alone limit anything?

**A.** Because two integrals over the same absorption spectrum are tied together. One gives the static dielectric constant, and the other counts electrons. I need a precise quantity first. Let \(\varepsilon(\omega)=\varepsilon_1+i\varepsilon_2\) be the long-wavelength dielectric function along a principal axis, with the nuclei clamped. It relates the polarization to the total macroscopic field, not to the external field alone. The electrons start in their ground state, are nonrelativistic and move in a local potential. They may interact in any way that depends on their positions only.

I use atomic units, \(\hbar=m=e=1\), with electron charge \(-1\), and Gaussian electrostatics, so that \(\varepsilon=1+4\pi\mathcal P/\mathcal E\) for polarization \(\mathcal P\) and field \(\mathcal E\).

**Q.** How do you apply a uniform field to a crystal? The potential \(x\mathcal E\) is not periodic.

**A.** I use a uniform vector potential \(A(t)\), with the factor \(1/c\) absorbed in it, so \(\mathcal E=-dA/dt\). Take \(N\) electrons in a periodic volume \(\Omega\). For charge \(-1\) the velocity of each electron is \(p_i+A\), and

\[
H(A)=\sum_i\frac{(p_i+A)^2}{2}+V=H+AP+\frac{NA^2}{2},\qquad P=\sum_i p_i .
\]

Here \(V\) holds the attraction to the nuclei and the repulsion between electrons. Its spatially uniform Coulomb field is left out, because \(A\) already represents the total macroscopic field. The short-range variation of the induced field remains in \(V\).

Let \(E_m>0\) be the excitation energies and \(P_{m0}\) the matrix elements from the ground state, in which \(\langle P\rangle=0\). For \(A(t)=Ae^{-i\omega t}+\text{c.c.}\), switched on slowly at a rate \(\eta\), first-order perturbation theory gives the amplitudes

\[
c_m=-P_{m0}\left[\frac{Ae^{i(E_m-\omega)t}}{E_m-\omega-i\eta}+\frac{A^*e^{i(E_m+\omega)t}}{E_m+\omega-i\eta}\right].
\]

The induced momentum is \(\sum_m P_{0m}c_me^{-iE_mt}+\text{c.c.}\) Its \(e^{-i\omega t}\) part comes from the first term and from the conjugate of the second:

\[
\delta P=-A\sum_m|P_{m0}|^2\left[\frac1{E_m-\omega}+\frac1{E_m+\omega}\right]
=A\sum_m\frac{2E_m|P_{m0}|^2}{\omega^2-E_m^2},
\]

where \(\omega\) stands for \(\omega+i\eta\).

**Q.** That is a momentum. Where is the dielectric function?

**A.** The current density is minus the total velocity per volume, \(j=-(\delta P+NA)/\Omega\). Since \(j=d\mathcal P/dt\), we have \(\mathcal P=ij/\omega\), and \(\mathcal E=-dA/dt\) gives \(\mathcal E=i\omega A\). Hence \(\mathcal P/\mathcal E=j/(\omega^2A)\), and

\[
\varepsilon(\omega)=1-\frac{4\pi}{\Omega\omega^2}\left[N+\sum_m\frac{2E_m|P_{m0}|^2}{\omega^2-E_m^2}\right].
\]

The first term in the bracket is the response of free electrons. The second is the effect of binding.

**Q.** This diverges as \(1/\omega^2\) at low frequency. An insulator should not do that.

**A.** The divergence has coefficient \(N-\sum_m f_m\), where

\[
f_m=\frac{2|P_{m0}|^2}{E_m}\ge0
\]

is the oscillator strength. To see what that coefficient means, apply second-order perturbation theory to a constant \(A\):

\[
E_0(A)=E_0+\frac{NA^2}{2}-A^2\sum_m\frac{|P_{m0}|^2}{E_m},
\qquad
\frac{d^2E_0}{dA^2}=N-\sum_m f_m .
\]

The total velocity is \(dE_0/dA\), so a nonzero curvature means a current that persists with no electric field. I take the absence of this Drude response, in the limit of large volume, as part of the definition of an insulator. Then \(\sum_mf_m=N\). Replacing \(N\) by this sum and using

\[
1+\frac{E_m^2}{\omega^2-E_m^2}=\frac{\omega^2}{\omega^2-E_m^2}
\]

cancels the divergence:

\[
\varepsilon(\omega)=1+\frac{4\pi}{\Omega}\sum_m\frac{f_m}{E_m^2-\omega^2}.
\]

**Q.** Does the cancellation survive interactions, or is it an independent-electron result?

**A.** The algebra never separated the electrons. A small case shows both outcomes. Two repelling electrons were placed on a ring of circumference 8 bohr, in a cosine well, with a cosine repulsion of amplitude 1 hartree. For a well amplitude of 4 hartree the strengths sum to 1.99998, so almost all the response is bound. For 0.5 hartree, at fixed ring size and repulsion, they sum to only 0.1844. The energy curvature, found separately by changing \(A\), is 1.816, which supplies the rest of the two electrons. That small ring is not a metal, but its electrons can circulate, and the proof for an insulator would fail there.

For independent electrons in a crystal the same identity reads \(1-\sum f=d^2E/dk^2\) for each orbital. Averaged over a full band, the right side is the difference of \(dE/dk\) at two equivalent zone edges, which is zero. For a chain with cell length 5 bohr and potential amplitude 1 hartree, the interband strength per electron is 1 for a filled band and 0.8831 for a half-filled one. The missing 0.117 is the Drude part.

**Q.** You now have the spectrum as a sum over states. Where does Kramers-Kronig enter?

**A.** It turns the static response into an integral over absorption, using causality rather than a list of states. The polarization cannot precede the total field, so \(\varepsilon(z)-1\) is analytic in the upper half of the complex frequency plane. There it falls off as \(1/z^2\), and without a Drude term it has no pole at zero. In a large volume most lines merge into a continuum; for lines that stay separate, such as excitons, the contour runs just above the real axis.

For \(z\) in the upper half-plane, close the contour there. Cauchy's theorem gives

\[
\varepsilon(z)-1=\frac1{2\pi i}\int_{-\infty}^{\infty}\frac{\varepsilon(\omega)-1}{\omega-z}\,d\omega .
\]

With \(z^*\) in place of \(z\) the pole lies outside the contour and the integral is zero. The complex conjugate of that statement is

\[
0=\int_{-\infty}^{\infty}\frac{\varepsilon^*(\omega)-1}{\omega-z}\,d\omega .
\]

Subtract it, with the prefactor \(1/2\pi i\), and use \(\varepsilon-\varepsilon^*=2i\varepsilon_2\):

\[
\varepsilon(z)-1=\frac1\pi\int_{-\infty}^{\infty}\frac{\varepsilon_2(\omega)}{\omega-z}\,d\omega .
\]

A real field produces a real polarization, so \(\varepsilon_2(-\omega)=-\varepsilon_2(\omega)\). Folding the negative half onto the positive half gives \(1/(\omega-z)+1/(\omega+z)=2\omega/(\omega^2-z^2)\), and therefore

\[
\varepsilon(z)-1=\frac2\pi\int_0^\infty\frac{\omega\,\varepsilon_2(\omega)}{\omega^2-z^2}\,d\omega .
\]

When \(z\) approaches the real axis, the real part is the usual Kramers-Kronig relation with a principal value. At \(z=0\) there is no singularity, because an insulator does not absorb there:

\[
\varepsilon(0)-1=\frac2\pi\int_0^\infty\frac{\varepsilon_2(\omega)}{\omega}\,d\omega .
\]

**Q.** And the electron count? High-frequency expansions are delicate when the spectrum has a long tail.

**A.** Imaginary frequency avoids the difficulty. Put \(z=i\xi\) and multiply by \(\xi^2\):

\[
\xi^2[\varepsilon(i\xi)-1]=\frac2\pi\int_0^\infty\omega\,\varepsilon_2(\omega)\,\frac{\xi^2}{\omega^2+\xi^2}\,d\omega .
\]

As \(\xi\) grows, the last factor rises towards 1 at every \(\omega\). The integrand is not negative, so the right side tends to \((2/\pi)\int\omega\varepsilon_2\,d\omega\). The sum over states gives the left side as

\[
\frac{4\pi}{\Omega}\sum_m f_m\frac{\xi^2}{E_m^2+\xi^2}\;\longrightarrow\;\frac{4\pi N}{\Omega}.
\]

With \(n=N/\Omega\), the average density of all electrons, this is the f-sum rule:

\[
\frac2\pi\int_0^\infty\omega\,\varepsilon_2(\omega)\,d\omega=4\pi n=\omega_p^2 .
\]

Physically, immediately after a sudden push every electron moves as if free, since the forces have had no time to act. The total strength therefore depends on density and not on bonding.

**Q.** Two integrals, then. What limit follows from them?

**A.** Define the optical gap \(E_g\) as the lowest energy at which \(\varepsilon_2\) is nonzero. Starting from the ground state, the electrons can absorb energy but not release it, so \(\varepsilon_2\ge0\) for \(\omega>0\). Wherever the integrand is nonzero, \(\omega\ge E_g\) and \(1/\omega^2\le1/E_g^2\). Thus

\[
\varepsilon(0)-1=\frac2\pi\int_{E_g}^{\infty}\frac{\omega\varepsilon_2}{\omega^2}\,d\omega
\le\frac1{E_g^2}\,\frac2\pi\int_{E_g}^{\infty}\omega\varepsilon_2\,d\omega
=\frac{\omega_p^2}{E_g^2},
\]

that is,

\[
1<\varepsilon(0)\le1+\left(\frac{\omega_p}{E_g}\right)^2 .
\]

The lower limit holds because the integral is positive. The ratio is the same with both energies in eV. Read in reverse, a measured electronic constant limits the gap: \(E_g\le\omega_p/\sqrt{\varepsilon(0)-1}\).

**Q.** Can anything reach the upper limit?

**A.** Equality requires all the strength to lie at \(E_g\). Electrons in a parabolic well do this even when they repel one another: the pair forces cancel in the total force, so \(dP/dt=-\omega_0^2X\), with \(X\) the sum of positions, and \(dX/dt=P\). The uniform field then drives a single frequency.

The deep ring comes close. A finite electric field gives it a polarizability of 0.91982 atomic units, and the strengths give \(\sum f_m/E_m^2=0.9198\). Its optical gap is 1.474 hartree, and the corresponding limit \(N/E_g^2\) is 0.9208. In the filled-band chain, with the cell length fixed, the susceptibility is 0.8354 of its limit at amplitude 1 hartree and 0.9991 at 6 hartree. In the limit of very deep wells each electron stays near the bottom of one well, where the cosine is parabolic, so the ratio tends to 1.

The ring also has an excitation at 1.114 hartree, below the optical gap. That state is odd under exchange of the two positions, a spin triplet, while the ground state is even, so the symmetric operator \(P\) cannot reach it and its strength is zero. Using it would give a true but weaker limit.

**Q.** So any gap will do, as long as I choose one?

**A.** No. A gap that is too large can give a false ceiling. An exciton may absorb below the transport gap, the energy for making a separated electron and hole, and then the exciton energy must be used. Local fields impose a similar condition. For polarizable points on a cubic lattice, each with a line at \(\omega_0\), let \(\chi=\omega_p^2/(\omega_0^2-\omega^2)\). The Clausius-Mossotti relation gives

\[
\varepsilon-1=\frac{\chi}{1-\chi/3}=\frac{\omega_p^2}{\omega_0^2-\omega_p^2/3-\omega^2}.
\]

The solid absorbs at \(\sqrt{\omega_0^2-\omega_p^2/3}\), not at \(\omega_0\). For \(\omega_0=\omega_p=1\) hartree the line moves to 0.8165 hartree and \(\varepsilon(0)=2.5\), which saturates the true limit. The isolated line would give a ceiling of 2, which is wrong.

**Q.** Why count core electrons, which barely polarize? Surely valence electrons are enough.

**A.** They can give an estimate, but the proof does not cover it. Occupied states block some transitions and move strength between shells. Take two filled bands of the chain. All transitions from the upper band sum to 1 per electron, but the downward ones, into the full lower band, count negatively and do not occur. The upward ones must therefore sum to more than 1. In the chain at amplitude 1 hartree they sum to 1.976. A ceiling that counts only the upper band is broken there: the susceptibility is 1.28 times that ceiling, while it is 0.64 of the ceiling that counts both bands. These two bands are not a realistic core and valence shell, so the number shows the effect and not its size in a solid.

Nonlocal potentials need care too. They do not commute with position, so \(H(A)\) acquires terms beyond \(AP+NA^2/2\), and the strength need not equal the electron number.

**Q.** Put numbers to this for a dielectric between wires.

**A.** Take a silica-like glass with rough typical values: density 2.2 g/cm³, optical gap 9 eV and electronic dielectric constant 2.1. Each SiO₂ unit has 30 electrons, which gives \(n=0.6614\) Å⁻³ and a plasma energy of 30.2 eV. The ceiling is

\[
1+\left(\frac{30.2}{9}\right)^2\approx12.3 .
\]

A real glass has no sharp edge: its absorption decays exponentially below the nominal gap. The ceiling then holds for the strength above 9 eV, and the tail is added separately; a rough tail with absorption \(10^5\) cm⁻¹ at 9 eV and decay width 0.05 to 0.1 eV adds only 0.002 to 0.003. With the 16 valence electrons per unit the plasma energy is 22.05 eV and the estimate is \(1+(22.05/9)^2\approx7.0\).

**Q.** The actual value is 2.1. What use is a ceiling of 12?

**A.** It is a constraint, not a prediction, and its looseness tells us where the strength lies. Define a mean excitation energy by \(\varepsilon(0)-1=\omega_p^2/\bar E^2\). Then

\[
\bar E=\frac{30.2\ \text{eV}}{\sqrt{1.1}}\approx28.8\ \text{eV},
\]

about three times the gap. Much of this comes from counting the core: its 14 electrons per unit hold nearly half the nominal strength but their absorption edges lie at roughly 100 eV (6 electrons, Si 2p), 150 eV (2, Si 2s), 530 eV (4, O 1s) and 1800 eV (2, Si 1s). Placing one unit of strength per electron at each edge gives only about 0.02 of the 1.1. With the valence count the same estimate gives \(22.05/\sqrt{1.1}\approx21\) eV. If a fraction \(s\) of the strength lies below an energy \(E\), it alone contributes at least \(s\,\omega_p^2/E^2\) to \(\varepsilon(0)-1\). So \(s\) cannot exceed \((E/\bar E)^2\). Below 15 eV, for instance, there can be at most \((15/28.8)^2\approx0.27\) of the strength.

**Q.** Low-k films are porous. Does the argument survive voids?

**A.** Yes, with the average density. A void fraction \(p\) leaves strength \((1-p)\omega_p^2\), where \(\omega_p\) belongs to the dense solid. At \(p=0.3\) and an unchanged gap the ceiling falls to \(1+0.7\times(30.2/9)^2\approx8.9\). For spherical voids the Maxwell Garnett mean-field formula is

\[
\varepsilon_{\rm film}=\varepsilon\,\frac{2\varepsilon+1+2p(1-\varepsilon)}{2\varepsilon+1-p(1-\varepsilon)} .
\]

Below the gap \(\varepsilon\) is real and at least 1, so the denominator is positive and no new absorption appears. Real void surfaces can add absorbing states, which this formula leaves out.

Both integral relations were tested on such a mixture. The solid had two damped oscillators at 12 and 40 eV, with widths 3 and 15 eV and 15% and 85% of the strength. The absorption integral gives a static constant of 1.93558, equal to the direct value at the digits shown, and the strength is 0.7 of that of the dense solid. Damping leaves this medium without a sharp gap, so it tests the integrals and not the ceiling.

**Q.** But wire capacitance depends on the whole k, and for silica that is nearer 4 than 2.

**A.** That is the main limitation in this application. At 10 GHz the photon energy is \(4.14\times10^{-5}\) eV, far below a typical phonon energy, so the ions follow the field. To size their part, take rough effective charges of \(+3.2\) on Si and \(-1.6\) on O, and put all infrared strength at one effective phonon energy of 0.08 eV. The lattice strength is \(4\pi n_u\sum Z^2/M\), with \(n_u\) the density of SiO₂ units and \(Z\), \(M\) the ionic charges and masses. It is only \(1.252\times10^{-5}\) of the electronic strength, but it is divided by a very small energy squared:

\[
\frac{1.252\times10^{-5}\times(30.2)^2}{(0.08)^2}\approx1.78 .
\]

The total is \(2.1+1.78\approx3.9\), close to the rough real value of 4. With such inputs the agreement is not a test: a 10% change in the phonon energy moves the lattice part by about 20%. The theorem does not limit this total to 12.3. If ionic motion were included, the relevant gap would be the phonon energy, and the ceiling would exceed \(10^5\).

For 30% voids the mixing formula gives a total of about 2.8. At fixed wire geometry, with this film filling all the space between the wires, capacitance would fall by about 27%. This figure is for isolated spherical voids, which give the highest value an isotropic mixture can have. Other isotropic pore shapes can reach about 2.6, and layered voids span 2.1 to 3.0, a fall of 22 to 46%. Organosilicate low-k films also contain carbon groups, so their gap, density and lattice response need their own values.

**Q.** Which other departures matter in a working interconnect?

**A.** Those estimated below, for a dry film, are much smaller than the lattice term, and the shifts from heat and field are shifts of the ceiling, not of \(k\) itself. Water taken up by the pores is not small: in the same mixing model, filling pores amounting to 3% of the film volume with water of rough permittivity 30 to 60 raises \(k\) by about 0.3, and water lining the pore walls raises it more. Defects at \(10^{18}\) cm⁻³, each with one unit of strength at 5 eV, add about \(5.5\times10^{-5}\) to the electronic constant without local fields. The Lorentz factor \([(\varepsilon+2)/3]^2\approx1.9\) for a host with \(\varepsilon=2.1\) raises this to about \(1\times10^{-4}\). Strictly, they also lower the absorption edge to 5 eV. The 9 eV ceiling still holds for the rest of the strength, and the small defect term is added to it. Warming by 80 K, with a rough gap narrowing of 1 meV/K, lowers the gap by 0.08 eV and raises the ceiling by 0.2.

At 0.7 V across 20 nm the field is 0.35 MV/cm. A field \(F\) blurs the edge on the energy scale where confinement energy \(1/(2\mu L^2)\) equals the potential drop \(FL\). Solving for \(L\) gives the scale \((F^2/2\mu)^{1/3}\), where \(\mu\) is the reduced electron-hole mass. For \(\mu=0.4\) it is 0.049 eV, and lowering the gap by that full amount would raise the ceiling by 0.12. This scale is for a free electron-hole pair. With \(\mu=0.4\) and \(\varepsilon=2.1\) a hydrogen-like exciton is bound by about 1.2 eV, and this field shifts it by only about \(10^{-4}\) eV, so where such an exciton sets the edge the 0.12 is a large overestimate. A rough breakdown field of 5 MV/cm is 14 times the working field; that ratio says nothing about lifetime or damaged regions.

Most of the values are collected in the numerical output below. For choosing a dielectric, the ceiling limits the electronic part once the density and true absorption edge are known. The lattice part must be found separately.

## Values computed for the example and the checks

```
-- Interacting two-electron ring (atomic units) --
Ring circumference: 8 bohr
Deep / shallow well amplitude: deep: 4 hartree
Deep / shallow well amplitude: shallow: 0.5 hartree
Repulsion amplitude: 1 hartree
Strength sum, deep well (2 electrons): 1.99998
Strength sum, shallow well: 0.1844
Energy curvature, shallow well: 1.816
Lowest (dark) excitation: 1.114 hartree
Optical gap of ring: 1.474 hartree
Polarizability from finite field: 0.91982 a.u.
Polarizability from strengths: 0.9198 a.u.
Upper bound on polarizability: 0.9208 a.u.
-- Band model, cell 5 bohr, potential amplitude 1 hartree --
Strength per electron, filled band: 1
Strength per electron, half-filled band: 0.8831
Two filled bands: upper-to-empty strength: 1.976
Susceptibility / bound, amplitude 1 hartree: 0.8354
Susceptibility / bound, amplitude 6 hartree: 0.9991
-- Local fields: isolated line and plasma energy 1 hartree --
Dielectric constant with local fields: 2.5
Shifted absorption line: 0.8165 hartree
False bound from isolated line: 2
-- Silica-like glass (rough typical inputs) --
Mass density: 2.2 g/cm3
Optical gap: 9 eV
Electronic dielectric constant, rough: 2.1
Void fraction of porous film: 0.3
Density of all electrons: 0.6614 1/angstrom^3
Plasma energy, all electrons: 30.2 eV
Plasma energy, valence electrons: 22.05 eV
Strict bound, dense: 12.26
Valence-only estimate, dense: 7.005
Strict bound, porous: 8.882
Mean excitation energy: 28.79 eV
Share of the bound used: 0.09769
Porous test medium: static eps, direct: 1.93558
Porous test medium: static eps, Kramers-Kronig: 1.93558
Porous test medium: f-sum / dense plasma energy^2: 0.7
-- Effects left out (rough inputs) --
Effective charge of Si (O: minus half): 3.2 e
Effective phonon energy: 0.08 eV
Lattice / electronic strength: 1.252e-05
Lattice part of static k: 1.78
Total static k, dense: 3.88
Total static k, porous: 2.84
Photon energy at 10 GHz: 4.14e-05 eV
Added eps, 1e18 cm^-3 defects absorbing at 5 eV: 5.5e-05
Gap narrowing, 80 K at 1 meV/K: 0.08 eV
Rise of bound from warming: 0.2
Field at 0.7 V across 20 nm: 0.35 MV/cm
Rough breakdown field / working field: 14
Field broadening of edge, reduced mass 0.4: 0.049 eV
Rise of bound from field: 0.12
```
